Dear colleague,

My first calculation below, of the peak temperature of your InP photodiode under a 300~ns capacitor discharge, is \textbf{wrong}: it replaces the discharge by a square pulse of equal energy. After it come the symptom, the faulty line, and the square pulse that does reach the same peak temperature.

\textbf{The model.} Your capacitor, $C=200$~pF, is charged to $V_0=3$~kV and switched at $t=0$ through $R=1500~\Omega$ onto the diode in reverse. I assume that the junction breaks down and holds a constant voltage $V_b=50$~V while current flows. The capacitor voltage $V$ then obeys $C\,dV/dt=-(V-V_b)/R$, so the current decays exponentially and the junction receives the power
\begin{equation}\label{eq:power}
P(t)=P_0e^{-t/\tau},\qquad P_0=\frac{V_b(V_0-V_b)}{R},\qquad \tau=RC .
\end{equation}
Here $P_0=98.3$~W, and $\tau=300$~ns is the decay time of the power.

I treat the junction as a plane $z=0$ of area $A$ that releases this power uniformly into a solid unbounded on both sides. Heat flows by one-dimensional conduction along $z$, the initial temperature is uniform, and the conductivity $k$ and the heat capacity per volume $\rho c$ are constant. I assume $A=0.01$~mm$^2$, $k=70$~W/(m\,K) and $\rho c=1.5$~J/(cm$^3$\,K). Damage is taken to occur as soon as the temperature rise of the plane reaches an assumed $\Delta T_c=250$~K. The temperatures and damage voltages that follow belong to this model diode and are not properties of InP.

The temperature rise $\theta(z,t)$ obeys
\begin{equation}\label{eq:heat}
\rho c\,\frac{\partial\theta}{\partial t}=k\,\frac{\partial^2\theta}{\partial z^2}+\frac{P(t)}{A}\,\delta(z).
\end{equation}
A unit energy per area, released in the plane, gives after a time $s$ the profile
\begin{equation}\label{eq:green}
G(z,s)=\frac{1}{\sqrt{4\pi k\rho c\,s}}\exp\left(-\frac{\rho c\,z^2}{4ks}\right),
\end{equation}
which solves the source-free equation and satisfies $\rho c\int G\,dz=1$. Since Eq.~(\ref{eq:heat}) is linear, the rise of the junction, $\Delta T(t)=\theta(0,t)$, is the sum over all earlier releases:
\begin{equation}\label{eq:conv}
\Delta T(t)=\frac{1}{2A\sqrt{\pi k\rho c}}\int_0^t\frac{P(t-s)}{\sqrt{s}}\,ds .
\end{equation}
For a square pulse of power $P_s$ and duration $t_s$, the integral equals $2P_s\sqrt{t}$ during the pulse and $2P_s(\sqrt{t}-\sqrt{t-t_s})$ afterwards. The first expression rises and the second falls, so the peak comes at the end of the pulse:
\begin{equation}\label{eq:square}
\Delta T_{\mathrm{sq}}=\frac{P_s}{A}\sqrt{\frac{t_s}{\pi k\rho c}} .
\end{equation}

\textbf{The wrong attempt.} The discharge delivers to the junction the energy
\begin{equation}\label{eq:energy}
E=\int_0^\infty P_0e^{-t/\tau}\,dt=P_0\tau .
\end{equation}
Suppose, wrongly, that pulses of equal energy give equal peak temperatures. A square pulse of power $P_0$ then stands in for the discharge if
\begin{equation}\label{eq:slip}
P_0t_s=E,\qquad\mbox{that is,}\qquad t_s=\tau\qquad\mbox{(wrong)}.
\end{equation}
Inserting this duration in Eq.~(\ref{eq:square}) gives as the supposed peak of the discharge the quantity
\begin{equation}\label{eq:theta}
\Theta\equiv\frac{P_0}{A}\sqrt{\frac{\tau}{\pi k\rho c}} .
\end{equation}
The wrong answer is a rise of 297~K, which exceeds $\Delta T_c$ and declares the diode damaged. Because $\Theta$ is proportional to $V_0-V_b$, the attempt puts the onset of damage at a charging voltage $V_b+(V_0-V_b)\Delta T_c/\Theta=2.54$~kV, which is wrong too.

\textbf{The symptom.} Equality of energy does not single out the power $P_0$. A square pulse of power $\lambda P_0$ and duration $\tau/\lambda$ carries the energy $E$ for any $\lambda>0$, and Eq.~(\ref{eq:square}) gives it the peak
\begin{equation}\label{eq:lambda}
\Delta T_{\mathrm{sq}}=\sqrt{\lambda}\,\Theta .
\end{equation}
With $\lambda=1/4$, $1$ and $4$, the same argument assigns to one discharge rises of 148, 297 and 593~K. The first spares the diode and the other two damage it, so the premise contradicts itself.

You can also find the sign of the error at $\lambda=1$ without solving for the discharge. Take any pulse with $0\le P\le P_0$ and energy $P_0\tau$, and split the weight $s^{-1/2}$ in Eq.~(\ref{eq:conv}) into $s^{-1/2}-\tau^{-1/2}$ and the constant $\tau^{-1/2}$. The first part is positive for $s<\tau$ and negative beyond, so
\begin{equation}\label{eq:bound}
\int_0^t\frac{P(t-s)}{\sqrt{s}}\,ds\le P_0\int_0^\tau\left(\frac{1}{\sqrt{s}}-\frac{1}{\sqrt{\tau}}\right)ds+\frac{P_0\tau}{\sqrt{\tau}}=2P_0\sqrt{\tau}.
\end{equation}
This says $\Delta T\le\Theta$, and equality requires the full power $P_0$ throughout the preceding interval $\tau$. The discharge is below $P_0$ at every $t>0$, so it stays below $\Theta$. The attempt has credited it with the highest rise that this energy and this power limit allow.

\textbf{The faulty line.} Equations~(\ref{eq:square}) and~(\ref{eq:energy}) are sound; the fault is Eq.~(\ref{eq:slip}). Integrating Eq.~(\ref{eq:heat}) over $z$ and time gives
\begin{equation}\label{eq:area}
\rho cA\int_{-\infty}^{\infty}\theta(z,t)\,dz=\int_0^tP(t')\,dt' .
\end{equation}
The delivered energy thus fixes the area under the temperature profile, whereas our damage criterion concerns its height at $z=0$. In that height, by Eq.~(\ref{eq:conv}), heat released a time $s$ earlier counts with the weight $s^{-1/2}$, and heat still to come does not count. The two pulses must be matched by their peak temperatures.

\textbf{The mended derivation.} Put Eq.~(\ref{eq:power}) into Eq.~(\ref{eq:conv}), and substitute $s=\tau u^2$ and $x=\sqrt{t/\tau}$:
\begin{equation}\label{eq:dawson}
\int_0^t\frac{e^{-(t-s)/\tau}}{\sqrt{s}}\,ds=2\sqrt{\tau}\,F(x),\qquad F(x)=e^{-x^2}\int_0^xe^{u^2}\,du .
\end{equation}
The function $F$ is Dawson's function, and the junction follows
\begin{equation}\label{eq:result}
\Delta T(t)=\frac{P_0}{A}\sqrt{\frac{\tau}{\pi k\rho c}}\;F\left(\sqrt{t/\tau}\right)=\Theta F(x).
\end{equation}
Differentiating the definition gives $F'=1-2xF$. Wherever $F'$ vanishes for $x>0$, we have $F''=-2F<0$; every stationary point is therefore a maximum, and there cannot be two. Solving $2xF(x)=1$ numerically gives $x_m=0.9241$ and $F_m=F(x_m)=1/(2x_m)=0.5410$. The time and height of the peak are
\begin{equation}\label{eq:peak}
t_m=x_m^2\tau=0.854\,\tau,\qquad \Delta T_{\max}=F_m\Theta=0.541\,\Theta .
\end{equation}
A fraction $e^{-t_m/\tau}$ of the energy, or 42.6\%, arrives after the peak and contributes nothing to it.

Now set Eq.~(\ref{eq:square}), with $P_s=P_0$, equal to $\Delta T_{\max}$. The area and the thermal constants cancel, leaving $\sqrt{t_s}=F_m\sqrt{\tau}$. The equivalent square pulse of power $P_0$ therefore lasts
\begin{equation}\label{eq:equiv}
t_{\mathrm{eq}}=F_m^2\,\tau=0.293\,\tau ,
\end{equation}
which replaces Eq.~(\ref{eq:slip}). It reaches the same peak as the discharge with 29.3\% of the energy.

\textbf{The size of the error.} In your discharge the peak comes at 256~ns, and the equivalent square pulse of 98.3~W lasts 87.8~ns. The 300~ns of the attempt is too long by the factor $1/F_m^2=3.42$. The model junction rises by 160~K instead of 297~K, so the attempt overstates the rise by 136~K, a factor $1/F_m=1.85$. These two factors are independent of $P_0$, $\tau$, $A$, $k$ and $\rho c$, and so of the values I assumed.

The mended rise lies below $\Delta T_c$, which reverses the verdict: the model diode survives. Its damage sets in at the charging voltage
\begin{equation}\label{eq:threshold}
V_c=V_b+(V_0-V_b)\frac{\Delta T_c}{F_m\Theta}=4.65~\mathrm{kV},
\end{equation}
and the attempt's 2.54~kV is 45.4\% too low.

The error changes direction when you use a discharge test to rate the diode for square pulses. If damage first occurs at an initial discharge power $P_0^*$, Eq.~(\ref{eq:slip}) would have you record $P_0^*$ as the threshold for a square pulse of 300~ns. By Eqs.~(\ref{eq:square}) and~(\ref{eq:peak}) that threshold is $F_mP_0^*$, so you would overrate the diode by the factor 1.85. The square pulse for which $P_0^*$ is the threshold lasts 87.8~ns.